# Dipole Force and Its Heating from Dressed-State Energies and Populations: verification in Python

```python
"""Dipole force and its fluctuations for a two-level atom at rest.

Results under test (units hbar = k = 1, frequencies in units of the decay rate):
  mean force  F = -dU/dx,  U = (delta/2) ln(1+s),  s = rabi^2 / (2 (delta^2+gamma^2/4))
  secular dressed-state version: the same with s0 = rabi^2 / (2 delta^2)
  momentum diffusion (d Var p/dt = 2 D) from jumps between dressed states:
      D = (d rabi/dx)^2 / (2 gamma) * (s0/(1+s0))^3
Symbols: delta = laser minus atomic frequency, gamma = decay rate,
rabi(x) = rabi0 cos(x) is the real Rabi frequency of a standing wave.
Matrix basis: index 0 = ground state, index 1 = excited state.
"""
import numpy as np
from scipy import constants as const

LOWER = np.array([[0.0, 1.0], [0.0, 0.0]])
ONE = np.eye(2)
STEP = 1e-5


def hamiltonian(delta, rabi0, x):
    rabi = rabi0 * np.cos(x)
    return np.array([[0.0, rabi / 2], [rabi / 2, -delta]])


def force_operator(delta, rabi0, x):
    return -(hamiltonian(delta, rabi0, x + STEP)
             - hamiltonian(delta, rabi0, x - STEP)) / (2 * STEP)


def master_generator(delta, rabi0, x, gamma):
    """Matrix acting on the row-stacked density matrix."""
    h = hamiltonian(delta, rabi0, x)
    excited = LOWER.T @ LOWER
    return (-1j * (np.kron(h, ONE) - np.kron(ONE, h.T))
            + gamma * (np.kron(LOWER, LOWER)
                       - 0.5 * np.kron(excited, ONE)
                       - 0.5 * np.kron(ONE, excited.T)))


def steady_state(delta, rabi0, x, gamma):
    matrix = master_generator(delta, rabi0, x, gamma)
    matrix[0] = [1, 0, 0, 1]          # replace one redundant row by unit trace
    return np.linalg.solve(matrix, np.array([1, 0, 0, 0])).reshape(2, 2)


def mean_force(delta, rabi0, x, gamma):
    rho = steady_state(delta, rabi0, x, gamma)
    return np.trace(rho @ force_operator(delta, rabi0, x)).real


def momentum_statistics(generator, counting, scale):
    """Mean force and D from the leading eigenvalue with a counting field."""
    chi = 3e-3 / scale

    def leading(c):
        return np.max(np.linalg.eigvals(generator + c * counting).real)

    up, mid, down = leading(chi), leading(0.0), leading(-chi)
    return (up - down) / (2 * chi), (up - 2 * mid + down) / (2 * chi**2)


def master_statistics(delta, rabi0, x, gamma):
    f = force_operator(delta, rabi0, x)
    counting = 0.5 * (np.kron(f, ONE) + np.kron(ONE, f.T))
    return momentum_statistics(master_generator(delta, rabi0, x, gamma),
                               counting, abs(rabi0 * np.sin(x)) / gamma)


def dressed_data(delta, rabi0, x, gamma):
    """Energies, states, jump rates, populations, forces; order (plus, minus)."""
    energy, states = np.linalg.eigh(hamiltonian(delta, rabi0, x))
    energy, states = energy[::-1], states[:, ::-1]
    amplitude = states.T @ LOWER @ states
    rate_down = gamma * amplitude[1, 0]**2
    rate_up = gamma * amplitude[0, 1]**2
    population = np.array([rate_up, rate_down]) / (rate_up + rate_down)
    after = np.linalg.eigvalsh(hamiltonian(delta, rabi0, x + STEP))[::-1]
    before = np.linalg.eigvalsh(hamiltonian(delta, rabi0, x - STEP))[::-1]
    forces = -(after - before) / (2 * STEP)
    return energy, states, rate_down, rate_up, population, forces


def telegraph_statistics(delta, rabi0, x, gamma):
    _, _, down, up, _, forces = dressed_data(delta, rabi0, x, gamma)
    generator = np.array([[-down, up], [down, -up]])
    return momentum_statistics(generator, np.diag(forces),
                               abs(rabi0 * np.sin(x)) / gamma)


def potential(delta, rabi0, x, gamma):
    s = (rabi0 * np.cos(x))**2 / (2 * (delta**2 + gamma**2 / 4))
    return delta / 2 * np.log(1 + s)


def secular_diffusion(delta, rabi0, x, gamma):
    s0 = (rabi0 * np.cos(x))**2 / (2 * delta**2)
    return (rabi0 * np.sin(x))**2 / (2 * gamma) * (s0 / (1 + s0))**3


def full_diffusion(delta, rabi0, x, gamma):
    r2 = (rabi0 * np.cos(x))**2
    l = delta**2 + gamma**2 / 4
    m = l + r2 / 2
    bracket = (gamma / 2 - gamma * delta**2 * r2 / m**2
               + r2 * (gamma**2 * (l + r2) + r2**2) / (4 * gamma * m**2))
    return (rabi0 * np.sin(x))**2 / (4 * m) * bracket


def slope(function, x):
    return (function(x + STEP) - function(x - STEP)) / (2 * STEP)


def force_parts(delta, rabi0, x, gamma):
    """Steady mean force split into dressed populations and coherences."""
    states = dressed_data(delta, rabi0, x, gamma)[1]
    rho = states.T @ steady_state(delta, rabi0, x, gamma) @ states
    f = states.T @ force_operator(delta, rabi0, x) @ states
    diagonal = np.sum(np.diag(rho) * np.diag(f)).real
    return diagonal, np.trace(rho @ f).real - diagonal


# General tests: both detuning signs, inside and outside the secular regime
cases = [(-20.0, 80.0, np.pi / 4, 1.0), (1.5, 3.0, 0.6, 1.0),
         (-0.7, 1.0, 1.0, 1.0), (5.0, 30.0, 0.4, 2.0)]
for case in cases:
    delta, rabi0, x, gamma = case
    rabi, gradient = rabi0 * np.cos(x), -rabi0 * np.sin(x)
    l = delta**2 + gamma**2 / 4
    m = l + rabi**2 / 2
    g2 = rabi**2 + delta**2
    energy, states, down, up, pops, forces = dressed_data(*case)
    exact = mean_force(*case)
    # full potential against the master equation
    assert np.isclose(exact, -slope(lambda q: potential(delta, rabi0, q, gamma), x),
                      rtol=1e-6)
    # dressed populations and secular potential against diagonalization
    assert np.isclose(pops[0] - pops[1],
                      2 * delta * np.sqrt(g2) / (rabi**2 + 2 * delta**2), rtol=1e-9)
    secular = pops @ forces
    assert np.isclose(secular, -slope(lambda q: potential(delta, rabi0, q, 0.0), x),
                      rtol=1e-6)
    assert np.isclose(secular / exact,
                      1 + gamma**2 / 4 / (delta**2 + rabi**2 / 2), rtol=1e-6)
    # population and coherence parts of the full force
    part_pop, part_coh = force_parts(*case)
    assert np.isclose(part_pop, -gradient * rabi * delta * (l + rabi**2)
                      / (2 * g2 * m), rtol=1e-6)
    assert np.isclose(part_coh, gradient * rabi * delta * gamma**2
                      / (8 * g2 * m), rtol=1e-5)
    # mean dressed energy differs from the potential of the mean force
    s0 = rabi**2 / (2 * delta**2)
    assert np.isclose(pops @ energy, delta / 2 * s0 / (1 + s0), rtol=1e-9)
    # growth of the momentum variance; 3e-4 covers the finite counting field
    counted_force, counted_d = master_statistics(*case)
    assert np.isclose(counted_force, exact, rtol=3e-4)
    assert np.isclose(counted_d, full_diffusion(*case), rtol=3e-4)
    assert np.isclose(telegraph_statistics(*case)[1], secular_diffusion(*case),
                      rtol=3e-4)

# Weak field: the jump picture must fail and the weak-field limit must hold
weak = (-20.0, 0.4, np.pi / 4, 1.0)
weak_d = master_statistics(*weak)[1]
weak_limit = (weak[1] * np.sin(weak[2]))**2 / (8 * (weak[0]**2 + 0.25))
assert np.isclose(weak_d, weak_limit, rtol=3e-3)
assert weak_d > 10 * secular_diffusion(*weak)

# Worked example
example = cases[0]
delta, rabi0, x, gamma = example
rabi = rabi0 * np.cos(x)
energy, states, down, up, pops, forces = dressed_data(*example)
part_pop, part_coh = force_parts(*example)
d_master = master_statistics(*example)[1]
d_jump = secular_diffusion(*example)
assert np.isclose(d_master, d_jump, rtol=1e-3)
nodes, weights = np.polynomial.legendre.leggauss(60)
points = np.pi / 4 * (nodes + 1)
work = np.pi / 4 * sum(w * mean_force(delta, rabi0, q, gamma)
                       for w, q in zip(weights, points))
depth = -potential(delta, rabi0, 0.0, gamma)
assert np.isclose(-work, depth, rtol=1e-6)
excited = steady_state(*example)[1, 1].real
recoil_bound = gamma * excited / 2    # all photons emitted along the axis

# Conversion with round model parameters
gamma_si = 2 * np.pi * 5e6
wavelength = 800e-9
mass = 100 * const.atomic_mass
k_si = 2 * np.pi / wavelength
recoil = const.hbar * k_si**2 / (2 * mass) / gamma_si
heating = 2 * recoil * d_master       # D/mass in units of hbar gamma^2
kelvin = const.hbar * gamma_si / const.k
heating_time = depth / heating
doppler = 2 * np.sqrt(recoil * depth)  # k v / gamma at kinetic energy = depth

print("Units: G = decay rate, hbar and k explicit")
print(f"detuning                          {delta:.1f} G")
print(f"Rabi frequency at antinode        {rabi0:.1f} G")
print(f"position k x                      {x:.4f} rad")
print(f"local Rabi frequency              {rabi:.3f} G")
print(f"local Rabi gradient               {-rabi0 * np.sin(x):.3f} k G")
print(f"generalized Rabi frequency        {energy[0] - energy[1]:.3f} G")
print(f"saturation s                      {rabi**2 / (2 * (delta**2 + 0.25)):.4f}")
print(f"secular saturation s0             {rabi**2 / (2 * delta**2):.4f}")
print(f"dressed energy plus               {energy[0]:.3f} hbar G")
print(f"dressed energy minus              {energy[1]:.3f} hbar G")
print(f"jump rate plus to minus           {down:.4f} G")
print(f"jump rate minus to plus           {up:.4f} G")
print(f"population plus                   {pops[0]:.4f}")
print(f"population minus                  {pops[1]:.4f}")
print(f"population relaxation time        {1 / (up + down):.4f} /G")
print(f"force in state plus               {forces[0]:.3f} hbar k G")
print(f"force in state minus              {forces[1]:.3f} hbar k G")
print(f"secular mean force                {pops @ forces:.5f} hbar k G")
print(f"full force, population part       {part_pop:.5f} hbar k G")
print(f"full force, coherence part        {part_coh:.5f} hbar k G")
print(f"full mean force                   {mean_force(*example):.5f} hbar k G")
print(f"local potential U                 {potential(*example):.3f} hbar G")
print(f"local mean dressed energy         {pops @ energy:.3f} hbar G")
print(f"well depth from formula           {depth:.4f} hbar G")
print(f"well depth from work integral     {-work:.4f} hbar G")
print(f"D from master equation            {d_master:.2f} hbar^2 k^2 G")
print(f"D from full formula               {full_diffusion(*example):.2f} hbar^2 k^2 G")
print(f"D from dressed-state jumps        {d_jump:.2f} hbar^2 k^2 G")
print(f"upper bound on emission recoil D  {recoil_bound:.3f} hbar^2 k^2 G")
print(f"approx. s0 for jump D = weak D    {(1 / (4 * delta**2))**(1 / 3):.4f}")
print(f"weak test: antinode Rabi freq.    {weak[1]:.2f} G")
print(f"weak test: D master equation      {weak_d:.3e} hbar^2 k^2 G")
print(f"weak test: D jump formula         {secular_diffusion(*weak):.3e} hbar^2 k^2 G")
print(f"model decay rate / 2 pi           {gamma_si / (2e6 * np.pi):.1f} MHz")
print(f"model wavelength                  {wavelength * 1e9:.0f} nm")
print(f"model mass                        {mass / const.atomic_mass:.0f} u")
print(f"recoil frequency                  {recoil:.3e} G")
print(f"local heating rate D/mass         {heating:.4f} hbar G^2")
print(f"time to gain depth at local rate  {heating_time:.2f} /G")
print(f"k v at kinetic energy = depth     {doppler:.3f} G")
print(f"converted: well depth / k_B       {depth * kelvin * 1e3:.3f} mK")
print(f"converted: heating rate / k_B     {heating * kelvin * gamma_si * 1e-3:.3f} mK/us")
print(f"converted: depth / heating rate   {heating_time / gamma_si * 1e6:.3f} us")

print("Scan: antinode Rabi (G), antinode s, depth (hbar G), D at same x (hbar^2 k^2 G)")
scan = []
for strength in (20.0, 40.0, 80.0, 160.0, 320.0, 640.0):
    scan_depth = -np.pi / 4 * sum(w * mean_force(delta, strength, q, gamma)
                                  for w, q in zip(weights, points))
    scan_d = master_statistics(delta, strength, x, gamma)[1]
    scan.append((scan_depth, scan_d))
    s_top = strength**2 / (2 * (delta**2 + gamma**2 / 4))
    print(f"  {strength:6.1f} {s_top:9.3f} {scan_depth:9.3f} {scan_d:12.2f}")
# Fourfold intensity: D about fourfold, depth grows by |delta|/2 * ln 4.
# The 5 percent allows for saturation that is high but finite.
assert np.isclose(scan[-1][1] / scan[-2][1], 4, rtol=0.05)
assert np.isclose(scan[-1][0] - scan[-2][0], abs(delta) / 2 * np.log(4), rtol=0.05)

print("no test failed")
```

It prints:

```
Units: G = decay rate, hbar and k explicit
detuning                          -20.0 G
Rabi frequency at antinode        80.0 G
position k x                      0.7854 rad
local Rabi frequency              56.569 G
local Rabi gradient               -56.569 k G
generalized Rabi frequency        60.000 G
saturation s                      3.9975
secular saturation s0             4.0000
dressed energy plus               40.000 hbar G
dressed energy minus              -20.000 hbar G
jump rate plus to minus           0.4444 G
jump rate minus to plus           0.1111 G
population plus                   0.2000
population minus                  0.8000
population relaxation time        1.8000 /G
force in state plus               26.667 hbar k G
force in state minus              -26.667 hbar k G
secular mean force                -16.00000 hbar k G
full force, population part       -15.99911 hbar k G
full force, coherence part        0.00111 hbar k G
full mean force                   -15.99800 hbar k G
local potential U                 -16.089 hbar G
local mean dressed energy         -8.000 hbar G
well depth from formula           21.9667 hbar G
well depth from work integral     21.9667 hbar G
D from master equation            819.26 hbar^2 k^2 G
D from full formula               819.25 hbar^2 k^2 G
D from dressed-state jumps        819.20 hbar^2 k^2 G
upper bound on emission recoil D  0.200 hbar^2 k^2 G
approx. s0 for jump D = weak D    0.0855
weak test: antinode Rabi freq.    0.40 G
weak test: D master equation      2.497e-05 hbar^2 k^2 G
weak test: D jump formula         3.999e-14 hbar^2 k^2 G
model decay rate / 2 pi           5.0 MHz
model wavelength                  800 nm
model mass                        100 u
recoil frequency                  6.235e-04 G
local heating rate D/mass         1.0216 hbar G^2
time to gain depth at local rate  21.50 /G
k v at kinetic energy = depth     0.234 G
converted: well depth / k_B       5.271 mK
converted: heating rate / k_B     7.701 mK/us
converted: depth / heating rate   0.684 us
Scan: antinode Rabi (G), antinode s, depth (hbar G), D at same x (hbar^2 k^2 G)
    20.0     0.500     4.053         0.83
    40.0     1.999    10.982        50.05
    80.0     7.995    21.967       819.26
   160.0    31.980    34.959      5335.73
   320.0   127.920    48.592     24436.37
   640.0   511.680    62.397    101208.45
no test failed
```
